# Fang-Howard trial energy and exact Airy energy in a linear potential

An electron in the channel of a field-effect transistor is pressed against the gate insulator by an electric field. In the simplest model it has one effective mass $m$ for motion along the depth $z$, the insulator is an impenetrable wall at $z=0$, and the field is uniform. With $e>0$ and $F>0$ the magnitudes of the electron charge and of the field,

$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}+eFz,\qquad z>0,\qquad \psi(0)=0 .$$

Energies are measured from the conduction-band edge at the interface. The field is given in advance: the electron does not alter it. The Fang-Howard trial function is

$$\psi_b(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad b>0 .$$

The problem is to find its best energy, to compare that with the exact ground energy, and to judge whether the difference matters in a silicon channel.

## (a) Remove the constants

**Find a length $l$ and an energy $E_0$ that turn $H$ into an operator without parameters.**

Put $z=lx$. Since $d/dz=l^{-1}d/dx$,

$$H=-\frac{\hbar^2}{2ml^2}\frac{d^2}{dx^2}+eFl\,x .$$

The two coefficients are equal if $\hbar^2/(2ml^2)=eFl$, so

$$l=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad E_0=eFl=\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3},$$

$$\frac{H}{E_0}=h=-\frac{d^2}{dx^2}+x .$$

In Hartree units, $\hbar=e=1$ and $m$ is in electron masses. Every energy of this model is a pure number times $E_0$, and so grows as $F^{2/3}$ and falls as $m^{-1/3}$. Every length is a number times $l\propto(mF)^{-1/3}$.

## (b) The energy of the trial function

**Compute the mean of $h$ as a function of $\beta=bl$.**

In the variable $x$ the trial function is $\phi(x)=\sqrt{\beta^3/2}\;x\,e^{-\beta x/2}$. All integrals follow from

$$\int_0^\infty x^n e^{-\beta x}\,dx=\frac{n!}{\beta^{n+1}} .$$

The norm is $(\beta^3/2)(2/\beta^3)=1$. For the kinetic energy, integrate by parts:

$$-\int_0^\infty\phi\,\phi''\,dx=-\big[\phi\phi'\big]_0^\infty+\int_0^\infty\phi'^2\,dx .$$

The bracket vanishes because $\phi(0)=0$ and $\phi$ decays at infinity. With $\phi'=\sqrt{\beta^3/2}\,(1-\beta x/2)e^{-\beta x/2}$,

$$\langle T\rangle=\frac{\beta^3}{2}\int_0^\infty\left(1-\beta x+\frac{\beta^2x^2}{4}\right)e^{-\beta x}dx
=\frac{\beta^3}{2}\left(\frac1\beta-\frac1\beta+\frac1{2\beta}\right)=\frac{\beta^2}{4}.$$

The potential energy is

$$\langle x\rangle=\frac{\beta^3}{2}\cdot\frac{3!}{\beta^4}=\frac3\beta .$$

Therefore

$$\varepsilon(\beta)=\frac{\beta^2}{4}+\frac3\beta .$$

A small $\beta$ lets the electron spread into the region of high potential. A large $\beta$ squeezes it against the wall at a cost in kinetic energy.

## (c) The minimum

**Minimise $\varepsilon(\beta)$ and restore the units.**

The derivatives are

$$\varepsilon'(\beta)=\frac\beta2-\frac3{\beta^2},\qquad \varepsilon''(\beta)=\frac12+\frac6{\beta^3}>0 .$$

The curve is convex for $\beta>0$, so its one stationary point is the minimum. There $\beta^3=6$, or $\beta=1.81712$. In physical units

$$b^3=\frac6{l^3}=\frac{12\,meF}{\hbar^2}.$$

The condition $\beta^3=6$ can be written $3/\beta=\beta^2/2$. The potential energy is thus twice the kinetic energy, and

$$\varepsilon_{\rm FH}=\frac{\beta^2}4+\frac{\beta^2}2=\frac34\,6^{2/3}.$$

Its cube is $(27/64)\cdot36=243/16$, which gives

$$E_{\rm FH}=\left(\frac{243}{16}\right)^{1/3}E_0=2.47645\,E_0 .$$

## (d) The exact ground energy

**Solve $h\psi=\varepsilon\psi$ and compare.**

The equation is $\psi''=(x-\varepsilon)\psi$. With $t=x-\varepsilon$ it becomes Airy's equation, $d^2\psi/dt^2=t\psi$, whose independent solutions are $\mathrm{Ai}(t)$ and $\mathrm{Bi}(t)$. The second grows without limit as $t\to\infty$ and cannot be normalised, so $\psi\propto\mathrm{Ai}(x-\varepsilon)$. The wall then requires

$$\mathrm{Ai}(-\varepsilon)=0 .$$

The zeros of $\mathrm{Ai}$ lie at $-a_1,-a_2,\dots$ with $0<a_1<a_2<\cdots$, and the levels are $E_n=a_nE_0$. Numerically $a_1=2.33811$ and $a_2=4.08795$. Hence

$$\frac{E_{\rm FH}}{E_1}=\frac{2.47645}{2.33811}=1.0592 .$$

The trial energy is 5.9 % above the exact ground energy. Since $E_0$ cancels, this ratio is the same for every mass and every field within the model.

## (e) What the energy says about the wavefunction

**Show that $E_{\rm FH}$ cannot lie below $E_1$, and find a lower bound on the overlap of the two states.**

The potential rises without limit, so the spectrum is discrete and the normalised eigenfunctions $\psi_n$ form a complete set. Write $\phi=\sum_nc_n\psi_n$ with $\sum_n|c_n|^2=1$. Then

$$\varepsilon_{\rm FH}=\sum_n|c_n|^2a_n\ \ge\ a_1\sum_n|c_n|^2=a_1 .$$

A sharper statement keeps the first term and replaces all higher levels by the lowest of them, $a_2$:

$$\varepsilon_{\rm FH}\ge|c_1|^2a_1+(1-|c_1|^2)a_2 .$$

Solving for $|c_1|^2$, with $a_2-a_1>0$, gives

$$|c_1|^2\ \ge\ \frac{a_2-\varepsilon_{\rm FH}}{a_2-a_1}=\frac{4.08795-2.47645}{4.08795-2.33811}=0.921 .$$

This is a bound. Direct integration of the product of the two functions gives $|c_1|^2=0.967$, so about 3 % of the trial state consists of excited states. They weigh on the energy because they lie well above the ground level.

## (f) The mean depth

**Show that the mean depth is wrong by the same factor as the energy.**

Take a normalised state $\psi(x)$ and compress it: $\psi_\lambda(x)=\sqrt\lambda\,\psi(\lambda x)$. The norm and the condition at the wall are kept. Each derivative brings a factor $\lambda$, and each length a factor $1/\lambda$, so

$$\varepsilon(\lambda)=\lambda^2\langle T\rangle+\frac{\langle x\rangle}{\lambda},\qquad
\varepsilon'(1)=2\langle T\rangle-\langle x\rangle .$$

An exact eigenstate makes the energy stationary against any small allowed change, so $\varepsilon'(1)=0$. The optimised trial state satisfies the same condition, because compressing a Fang-Howard function gives another one, with $\beta$ replaced by $\lambda\beta$. In both cases $\langle x\rangle=2\langle T\rangle$, hence $\langle x\rangle=2\varepsilon/3$, and

$$\langle z\rangle=\frac{2E}{3eF}.$$

At fixed field the two depths therefore stand in the ratio of the two energies, 1.059. A variational energy is usually better than other averages, since its error is of second order in the error of the state. Here the scaling relation ties this particular average to the energy.

## (g) Where the error comes from

**Compare the trial function with the exact one at the wall and far from it. Then test a form that improves both regions.**

At the wall, Schrödinger's equation gives $\psi''(0)=(0-\varepsilon)\psi(0)=0$: the exact function starts as a straight line. The trial function obeys

$$\frac{\phi''}{\phi}=-\frac\beta x+\frac{\beta^2}4,\qquad\text{so}\qquad
\frac{h\phi}{\phi}=\frac\beta x-\frac{\beta^2}4+x .$$

For an eigenstate the last expression would be a constant. Here it diverges at the wall, where $\phi$ bends too early, and it grows at large $x$, where $\phi$ decays too slowly.

To find the correct decay, insert $\psi=e^{-S}$ in $\psi''=(x-\varepsilon)\psi$. This gives $S'^2-S''=x-\varepsilon$. At large $x$ the leading balance is $S'^2=x$, so $S\simeq\tfrac23x^{3/2}$, and the neglected $S''\simeq\tfrac12x^{-1/2}$ is indeed small. A simple exponential falls more slowly. The probability of finding the electron beyond $4l$ is 0.0022 in the exact state and 0.0242 in the trial state, eleven times as much.

Now take $\chi=x\,e^{-\gamma x^{3/2}}$. Near the wall $\chi\simeq x-\gamma x^{5/2}$, so $\chi''\simeq-\tfrac{15}4\gamma x^{1/2}\to0$, and the tail has the right power. Let $u=2\gamma x^{3/2}$ and $s=(2\gamma)^{2/3}$. Then $x=u^{2/3}/s$, $dx=\tfrac23u^{-1/3}du/s$, and

$$\int_0^\infty x^ne^{-u}dx=\frac{2}{3\,s^{n+1}}\,\Gamma\!\left(\frac{2n+2}{3}\right).$$

The norm integral ($n=2$) is $2/(3s^3)$, because $\Gamma(2)=1$. The case $n=3$, divided by the norm, gives $\langle x\rangle=\Gamma(8/3)/s$. For the kinetic energy, $\chi'=(1-\tfrac32\gamma x^{3/2})e^{-u/2}=(1-\tfrac34u)e^{-u/2}$, so

$$\int_0^\infty\chi'^2dx=\frac2{3s}\left[\Gamma(\tfrac23)-\tfrac32\Gamma(\tfrac53)+\tfrac9{16}\Gamma(\tfrac83)\right].$$

The rule $\Gamma(p+1)=p\,\Gamma(p)$ gives $\Gamma(\tfrac53)=\tfrac23\Gamma(\tfrac23)$ and $\Gamma(\tfrac83)=\tfrac{10}9\Gamma(\tfrac23)$. The bracket is $(1-1+\tfrac58)\Gamma(\tfrac23)$. After division by the norm,

$$\varepsilon(s)=\Gamma(\tfrac23)\left(\frac{5s^2}8+\frac{10}{9s}\right).$$

Setting the derivative to zero gives $5s/4=10/(9s^2)$, or $s^3=8/9$. At this point $10/(9s)=5s^2/4$, and

$$\varepsilon_{\min}=\frac{15}8\,\Gamma(\tfrac23)\left(\frac89\right)^{2/3}=2.34723 .$$

The excess over $a_1$ falls from 5.92 % to 0.39 %, still with one parameter. The new form changes both regions at once, so this comparison does not say how much each contributes. The tail is still imperfect: the optimum has $\gamma=\sqrt2/3\approx0.47$, not the asymptotic coefficient $2/3$.

## (h) A silicon channel

**Evaluate both energies and depths for a (100) silicon channel near threshold, and express the depths as thicknesses of SiO₂.**

Take $F=0.5$ MV/cm, so that $eF=50$ meV/nm, and $m=0.916$ electron masses, a rough typical value for the two valleys that are heavy along the depth. Part (a) gives

$$l=0.9405\ \text{nm},\qquad E_0=50\times0.9405=47.02\ \text{meV}.$$

The energies are

$$E_1=2.338\times47.02\approx110\ \text{meV},\qquad E_{\rm FH}=2.476\times47.02\approx116\ \text{meV}.$$

Their difference is $(2.4765-2.3381)\times47.02\approx6.5$ meV. Diagonalising $H$ on a grid in physical units gives 109.95 meV, equal to the Airy value to the digits printed.

The exact mean depth is $2\times109.95/(3\times50)=1.466$ nm. The trial value is $3/b=3/1.932=1.553$ nm.

To see what this depth means for a gate stack, let $N$ electrons per unit area have the normalised depth distribution $|\psi|^2$. Their contribution $\varphi$ to the electrostatic potential obeys $\epsilon_s\varphi''=eN|\psi|^2$, where $\epsilon_s$ is the permittivity of silicon. The gate holds the opposite charge, so this part of the field vanishes deep in the silicon:

$$\varphi'(z)=-\frac{eN}{\epsilon_s}\int_z^\infty|\psi(z')|^2dz' .$$

Integrate over all depths. Exchanging the order of integration gives each $z'$ the weight $\int_0^{z'}dz=z'$, so

$$\varphi(0)-\varphi(\infty)=\frac{eN}{\epsilon_s}\int_0^\infty z'|\psi(z')|^2dz'=\frac{eN\langle z\rangle}{\epsilon_s}.$$

An oxide of thickness $t$ and permittivity $\epsilon_{ox}$ has the drop $eNt/\epsilon_{ox}$ for the same charge. The two are equal if

$$t=\langle z\rangle\frac{\epsilon_{ox}}{\epsilon_s}.$$

With relative permittivities 3.9 and 11.7 the factor is $1/3$. The exact state corresponds to 0.489 nm of SiO₂ and the trial state to 0.518 nm. The variational error is thus about 0.03 nm of oxide. The thickness itself, near half a nanometre, is no small part of a stack whose total equivalent thickness is of the order of 1 nm.

This is the centroid part of the gate response. The full inversion capacitance also contains the finite density of states, which makes the Fermi level rise as electrons are added, and the change of $\langle z\rangle$ with $N$.

## (i) Is the variational error the largest one?

**Estimate the effects that the model leaves out, for the same channel.**

For the first three effects, the extra potential was added alone to $H$ with the hard wall kept, and the ground level was recomputed by diagonalisation. The shifts are relative to the exact 110 meV. The list is not complete: the conduction band is taken as parabolic throughout, and exchange and correlation between electrons are not included in the shifts.

*Fixed charge.* Acceptors of density $N_A=8\times10^{17}$ cm⁻³ make the field fall with depth and add $-e^2N_Az^2/(2\epsilon_s)$ to the potential energy. The shift is $-1.6$ meV. By Gauss's law, the field $F$ at the interface ends on $\epsilon_sF/e=3.23\times10^{12}$ acceptors per cm². These fill a depth of $3.23\times10^{12}/(8\times10^{17})$ cm, or 40 nm. The shift is small because this is far more than the depth of the electron.

*The other electrons.* A density of $10^{11}$ cm⁻², distributed as in the exact ground state, raises the level by 1.7 meV through its mean electrostatic (Hartree) potential. All numbers in this paragraph contain only that potential. Exchange acts in the opposite direction and is left out; without screening it lowers the subband edge by roughly 1 meV at this density and 300 K. To first order the shift is proportional to the density, so it equals the variational error near $4\times10^{11}$ cm⁻². At $10^{13}$ cm⁻², roughly the density of a channel that is switched on, the same rule would give 170 meV. That exceeds the ground energy itself, so the fixed linear potential is no longer a usable starting point, and the potential must be found self-consistently. With all electrons in the ground subband and the other inputs unchanged, this gives a shift of 138 meV, so the first-order rule is too high by about a quarter.

*Image charge.* Let $\epsilon_s$ and $\epsilon_i$ now be relative permittivities. An electron in silicon at distance $z$ from a thick insulator has an image of charge $-e(\epsilon_s-\epsilon_i)/(\epsilon_s+\epsilon_i)$ at distance $2z$. The energy is half that of two real charges, because the image grows with the charge that creates it:

$$U=\frac{e^2}{16\pi\epsilon_0\epsilon_s z}\,\frac{\epsilon_s-\epsilon_i}{\epsilon_s+\epsilon_i}.$$

For SiO₂ the electron is repelled and the level rises by 13 meV. For HfO₂, with $\epsilon_i=20$, it is attracted and the level falls by 7.3 meV. A gate stack can also consist of a thin SiO₂ layer, then HfO₂, then a metal. These two numbers show the scale of the effect and its change of sign; they are not bounds for the stack.

*Penetration.* Let the oxide be a flat barrier of height $V_b=3.1$ eV with mass $m_{ox}=0.5$ electron masses. There $\psi\propto e^{\kappa z}$ with $\kappa^2=2m_{ox}(V_b-E)/\hbar^2$. Continuity of $\psi$ and of $\psi'/m$ gives, on the silicon side,

$$\frac{\psi(0)}{\psi'(0)}=\frac{m_{ox}}{m\kappa}=\delta=0.087\ \text{nm}.$$

Near the interface $\psi\propto z+\delta$, as if the wall stood at $z=-\delta$. Moving the wall back by $\delta$ in a linear potential lowers every level by $eF\delta=50\times0.087\approx4.4$ meV. Solving the matching condition with the Airy function gives a fall of 4.3 meV.

*Escape.* The force $eF$ reverses the momentum $p=\sqrt{2mE}$ in a time $2p/(eF)$, the interval between encounters with the wall. Multiplying the inverse of this time by $\hbar$ and by $e^{-2\kappa t}$, for $t=1$ nm of oxide, gives a level width of order $10^{-7}$ eV, without the prefactor of the transmission. It is negligible for the energy.

*Temperature and other valleys.* Four further valleys have $m=0.19$ electron masses along the depth. Their lowest level is at $110\times(0.916/0.19)^{1/3}\approx186$ meV, and the second level of the heavy valleys lies 82 meV above the first. At 300 K, $k_BT=25.9$ meV. Each level is weighted by its number of valleys, its in-plane mass and its Boltzmann factor. The in-plane mass is 0.19 for the heavy pair and $\sqrt{0.19\times0.916}$ for the other four. Boltzmann weights are adequate because the electron density is only 2.4 % of the density of states of the lowest subband times $k_BT$. The ground subband then holds 78 % of the electrons and the four other valleys hold 18 %. The mean depth rises from 1.47 to 1.69 nm, by 16 %, against 6 % for the variational error.

So the Fang-Howard error is not the largest one here. The image energy for thick SiO₂ is twice as large, the one for HfO₂ is slightly larger, and thermal occupation affects the depth more. Replacing the trial function by the Airy function alone does not make the prediction for a device accurate to 6 %.

The parameters describe a doped bulk channel: the band bending is $\tfrac12\times0.5$ MV/cm $\times\,40$ nm $\approx1.0$ V, about what brings such silicon to threshold. The $10^{11}$ electrons per cm² add $eN/\epsilon_s=0.0155$ MV/cm to the field at the interface. The product of permittivity and field is continuous there, so the oxide field is $(11.7/3.9)\times(0.5+0.0155)=1.55$ MV/cm, well below the rough 10 MV/cm at which SiO₂ breaks down. Two assumptions fail in many real transistors. In the on state the electrons shape the field, with the consequence estimated above. In a thin film or fin a second wall confines the electron as well. In the same uniform field, a second hard wall at $4l$, here 3.8 nm, raises the ground level by less than 1 % but the second level by 11 %. At $3l$, here 2.8 nm, the ground level rises by 7 %, more than the variational error, and in still thinner bodies the half-line levels soon become useless. The trial function does not vanish at the second wall and would have to be changed as well. The numerical output below lists the inputs and the main results.

## Computed results

```
beta at minimum = 1.81712
Fang-Howard energy = 2.47645 E0
numerical minimum = 2.47644 E0
exact energy a1 = 2.33811 E0
second level a2 = 4.08795 E0
Fang-Howard excess = 5.92 %
x exp(-g x^1.5) energy = 2.34723 E0
its excess = 0.39 %
squared overlap = 0.9673
lower bound on it = 0.9209
weight beyond 4 l, exact = 0.0022
weight beyond 4 l, trial = 0.0242
-- silicon example, inputs --
masses = 0.916, 0.19 electron masses
field = 0.50 MV/cm
acceptors = 8.0e+17 cm^-3
electrons = 1.0e+11 cm^-2
temperature = 300 K, kT = 25.85 meV
permittivities Si, SiO2, HfO2 = 11.7, 3.9, 20.0
barrier = 3.1 eV, oxide mass = 0.5 electron masses
oxide thickness for tunnelling = 1.0 nm
-- silicon example, results --
length l = 0.9405 nm
energy E0 = 47.02 meV
b = 1.9321 nm^-1
exact ground energy = 109.95 meV
same, diagonalised = 109.95 meV
Fang-Howard energy = 116.45 meV
variational error = 6.51 meV
exact gap to level 2 = 82.29 meV
mean depth, exact = 1.4660 nm
mean depth, trial = 1.5527 nm
SiO2 equivalent, exact = 0.4887 nm
SiO2 equivalent, trial = 0.5176 nm
-- neglected effects --
depletion charge = 3.23e+12 cm^-2
band bending = 1.010 V
shift, depletion curvature = -1.62 meV
shift, field of electrons = +1.70 meV
shift, image, thick SiO2 = +13.15 meV
shift, image, thick HfO2 = -7.30 meV
penetration length = 0.0871 nm
shift, penetration = -4.33 meV
tunnel width, order of magnitude = 6e-08 eV
ground of other valleys = 185.74 meV
share in ground subband = 78.1 %
share in other valleys = 18.4 %
thermal mean depth = 1.694 nm
electrons / (DOS kT) = 0.0244
oxide field = 1.55 MV/cm
```
